# Open-core crystal-field parameters and the spurious aspherical 4f term: a program that tests the result

```python
# Open-core crystal field. Result under test (Hartree units):
#   H_CF = sum_{k=2,4,6;q} B^k_q T^k_q,  B^k_q = sqrt((2k+1)/4pi) int u^2 V_kq dr,
# V_kq(r) = int Y*_kq V_KS dOmega, V_KS made with the SPHERICAL 4f density, u = r R_4f,
# T^k_q = sum_i C^k_q(i), C^k_q = sqrt(4pi/(2k+1)) Y_kq. The exact 4f-4f repulsion is a
# scalar, while Hartree + L(S)DA xc of an aspherical 4f density with moments Q_k = <T^k_0>
# gives the state-dependent energy (1/2) sum_k F^k_Hxc Q_k^2, to second order in the
# aspherical part of the density, and B^k_self = Q_k F^k_Hxc, to first order in it.
import numpy as np, itertools
from math import factorial, gamma, pi, sqrt
from scipy.linalg import eigh, expm
from scipy.special import lpmv, eval_legendre
from scipy.integrate import quad
from scipy import constants as sc
from sympy import Rational as Rat
from sympy.physics.wigner import wigner_3j, wigner_6j
from pyscf import gto, df
from pyscf.dft import libxc, gen_grid
CM = sc.physical_constants['hartree-inverse meter relationship'][0]/100
XC = 'LDA,VWN'; KS = (2, 4, 6)
def xc(rho):
    e, v, f = libxc.eval_xc(XC, np.ascontiguousarray(rho), spin=0, deriv=2)[:3]
    return e, np.ravel(v[0]), np.ravel(f[0])
def row(label, vals, fmt='%.4e'):
    print(label, ' '.join(fmt % v for v in vals))
def Y(l, m, ct, ph):
    a = abs(m)
    y = sqrt((2*l+1)/(4*pi)*factorial(l-a)/factorial(l+a))*lpmv(a, l, ct)*np.exp(1j*a*ph)
    return y if m >= 0 else (-1)**a*np.conj(y)
def C(k, q, ct, ph): return sqrt(4*pi/(2*k+1))*Y(k, q, ct, ph)
# ---- Gaunt matrices <3m|C^k_q|3m'> from 3j symbols, tested by quadrature
ms = list(range(-3, 4))
xg, wg = np.polynomial.legendre.leggauss(12)
ct = np.repeat(xg, 24); ph = np.tile(2*pi*np.arange(24)/24, 12); wa = np.repeat(wg, 24)*2*pi/24
Cm = {}
for k in range(9):
    red = 7*float(wigner_3j(3, k, 3, 0, 0, 0))
    for q in range(-k, k+1):
        M = np.zeros((7, 7))
        for i, m in enumerate(ms):
            if abs(m-q) <= 3:
                M[i, m-q+3] = (-1)**abs(m)*red*float(wigner_3j(3, k, 3, -m, q, m-q))
        Mq = np.array([[np.sum(wa*np.conj(Y(3, m, ct, ph))*C(k, q, ct, ph)*Y(3, n, ct, ph))
                        for n in ms] for m in ms])
        assert abs(M-Mq).max() < 1e-12
        if k % 2 or k > 6: assert abs(Mq).max() < 1e-12
        Cm[k, q] = M
# ---- logarithmic grid; P[k] @ (g*r) = int r<^k/r>^(k+1) g(r') dr'
N = 1000; r = np.geomspace(1e-5, 40, N); h = np.log(r[1]/r[0]); wr = r*h
L = np.tril(np.ones((N, N)))*h; L[:, 0] *= 0.5; L[np.diag_indices(N)] -= h/2
ii = np.arange(1, N-1); L[ii, ii+1] -= h/24; L[ii, ii-1] += h/24
ratio = r[None, :]/r[:, None]
P = {k: L*ratio**k/r[:, None] + L[::-1, ::-1]*ratio**(-k)/r[None, :] for k in (0, 1, 2, 4, 6)}
def slater(u, k): return np.sum(wr*u*u*(P[k] @ (u*u*r)))
# ---- fully self-consistent model: B nucleus, 4 relaxed electrons, 1 frozen f electron
af = 0.5
mol = gto.M(atom='B 0 0 0', spin=1, verbose=0,
            basis={'B': list(gto.basis.load('cc-pvdz', 'B'))+[[3, [af, 1.0]]]})
loc = mol.ao_loc_nr(); sf = [s for s in range(mol.nbas) if mol.bas_angular(s) == 3][0]
fi = np.arange(loc[sf], loc[sf+1]); ri = np.setdiff1d(np.arange(mol.nao), fi)
assert np.argmax(abs(mol.eval_gto('GTOval_sph', np.array([[0, 0, 1.5]]))[0, fi])) == 3
charges = [(-0.5, (0., 0., 5.)), (-0.3, (4., 1., -2.)), (-0.2, (-1., 4.5, 1.))]
vext = np.zeros((mol.nao, mol.nao))
for qj, Rj in charges:
    with mol.with_rinv_origin(Rj): vext -= qj*mol.intor('int1e_rinv')
hc = mol.intor('int1e_kin')+mol.intor('int1e_nuc')+vext
S = mol.intor('int1e_ovlp'); eri = mol.intor('int2e')
g = gen_grid.Grids(mol); g.atom_grid = (60, 194); g.prune = None; g.build()
ao = mol.eval_gto('GTOval_sph', g.coords); rr_ = np.ix_(ri, ri)
Dsph = np.zeros_like(S); Dsph[fi, fi] = 1/7
dD = -Dsph.copy(); dD[fi[3], fi[3]] += 1
def open_core(lam, Dr):
    for it in range(400):
        D = Dr+Dsph+lam*dD
        rho = np.einsum('gi,gi->g', ao @ D, ao); e, v, f = xc(rho)
        J = np.einsum('ijkl,kl->ij', eri, D)
        F = hc+J+ao.T @ (ao*(g.weights*v)[:, None])
        c = eigh(F[rr_], S[rr_])[1][:, :2]
        Dn = np.zeros_like(S); Dn[rr_] = 2*c @ c.T
        if abs(Dn-Dr).max() < 1e-10:
            return np.sum(D*(hc+0.5*J))+np.sum(g.weights*rho*e), F, Dr, f
        Dr = Dr+0.4*(Dn-Dr)
    raise RuntimeError('model SCF not converged')
c0 = eigh(hc[rr_], S[rr_])[1][:, :1]; D0 = np.zeros_like(S); D0[rr_] = 2*c0 @ c0.T
E0, F0, D0, f0 = open_core(0.0, D0); dl = 0.005
Ep, _, Dp, _ = open_core(dl, D0); Em, _, Dm, _ = open_core(-dl, D0)
slope = (Ep-Em)/(2*dl); s_ks = np.sum(F0*dD); s_bare = np.sum(vext*dD)
assert abs(slope-s_ks) < 2e-6            # central-difference error is O(dl^2)
assert abs(slope-s_bare) > 2e-5 and abs(Dp-Dm).max()/(2*dl) > 1e-3
uf = lambda x: sqrt(2*(2*af)**4.5/gamma(4.5))*x**4*np.exp(-af*x*x)
EH_eri = 0.5*np.einsum('ij,ijkl,kl->', dD, eri, dD)
EH_F = 0.5*sum(slater(uf(r), k)*Cm[k, 0][3, 3]**2 for k in KS)
assert abs(EH_eri-EH_F) < 1e-5*EH_eri
dn = np.einsum('gi,gi->g', ao @ dD, ao)
curv = (Ep+Em-2*E0)/dl**2; curv_fr = 2*EH_eri+np.sum(g.weights*f0*dn*dn)
assert curv < curv_fr
xr, wq = np.polynomial.legendre.leggauss(40); xr = 3.75*(xr+1); wq = 3.75*wq
st = np.sqrt(1-ct*ct); dirs = np.stack([st*np.cos(ph), st*np.sin(ph), ct], 1)
pts = np.ascontiguousarray((xr[:, None, None]*dirs[None]).reshape(-1, 3))
Dt = D0+Dsph; a2 = mol.eval_gto('GTOval_sph', pts)
V = np.einsum('ijp,ij->p', df.incore.aux_e2(mol, gto.fakemol_for_charges(pts)), Dt)
V = (V+xc(np.einsum('gi,gi->g', a2 @ Dt, a2))[1]).reshape(40, -1)
Hm = np.zeros((7, 7), complex)
for k in KS:
    rad = []
    for qj, Rj in charges:
        d = np.linalg.norm(Rj)
        rad.append(quad(lambda x: uf(x)**2*x**k/d**(k+1), 0, d)[0]
                   + quad(lambda x: uf(x)**2*d**k/x**(k+1), d, 14)[0])
    for q in range(-k, k+1):
        B = sqrt((2*k+1)/(4*pi))*np.sum(wq*uf(xr)**2*(V @ (wa*np.conj(Y(k, q, ct, ph)))))
        for (qj, Rj), I in zip(charges, rad):
            B -= qj*np.conj(C(k, q, Rj[2]/np.linalg.norm(Rj), np.arctan2(Rj[1], Rj[0])))*I
        Hm += B*Cm[k, q]
e_rad = np.linalg.eigvalsh(Hm); e_f = np.linalg.eigvalsh(F0[np.ix_(fi, fi)]); e_f -= e_f.mean()
assert abs(e_rad-e_f).max() < 1e-5 and np.ptp(e_f) > 1e-3
print('MODEL: Z=5, cc-pVDZ rest (4 e), frozen f exponent %.1f bohr^-2' % af)
for qj, Rj in charges: print(' charge %.1f e at %s bohr' % (qj, str(Rj)))
row('dE/dlam finite diff, int V_KS dn, bare ext (Ha):', [slope, s_ks, s_bare], '%.6e')
row('d2E/dlam2 relaxed, frozen rest (Ha):', [curv, curv_fr], '%.5e')
row('aspherical Hartree: ERI, F^k formula (Ha):', [EH_eri, EH_F], '%.6e')
row('f levels Fock block (Ha):', e_f, '%.6f'); row('f levels radial B   (Ha):', e_rad, '%.6f')
# ---- Nd3+ radial LDA in even-tempered Gaussians
Z = 60; shells = {0: (5, 2), 1: (4, 6), 2: (2, 10), 3: (1, 3)}; Ne = 57
bas = {}
for l in range(9):
    rlo = {0: 3e-4, 1: 1e-3, 2: 1e-2, 3: 1e-2}.get(l, 3e-2); dlt = min(0.6, 1/sqrt(l+1.5))
    a = (l+1)/98*np.exp(dlt*np.arange(int(2*np.log(7/rlo)/dlt)+1))
    p = a[:, None]+a[None, :]; ab = np.outer(a, a); Sg = (2*np.sqrt(ab)/p)**(l+1.5)
    s, U = np.linalg.eigh(Sg); X = U[:, s > 1e-10]/np.sqrt(s[s > 1e-10])
    Bf = np.sqrt(2*(2*a)**(l+1.5)/gamma(l+1.5))*r[:, None]**(l+1)*np.exp(-a*r[:, None]**2)
    bas[l] = (X.T @ ((2*l+3)*ab/p*Sg) @ X,
              X.T @ (Sg*gamma(l+1)/gamma(l+1.5)*np.sqrt(p)) @ X, Bf @ X)
def solve(l, Vs):
    T, Ri, Bf = bas[l]; e, c = np.linalg.eigh(T-Z*Ri+Bf.T @ (Bf*(Vs*wr)[:, None]))
    return e, c
for l in range(4):
    assert abs(solve(l, 0*r)[0][0]/(-Z*Z/(2*(l+1)**2))-1) < 1e-4
def radial_density(Vs):
    return sum(oc*np.sum((bas[l][2] @ solve(l, Vs)[1][:, :n])**2, 1) for l, (n, oc) in shells.items())
x = Ne*(1-1/(1+0.53*r*Z**(1/3)/0.8853)**2); wt = np.exp(-r); Xs = []; Fs = []; ok = False
for it in range(300):
    sig = radial_density(x/r)
    res = r*(P[0] @ (sig*r)+xc(sig/(4*pi*r*r))[1])-x
    if abs(res*wt).max() < 1e-7: ok = True; break
    Xs = (Xs+[x])[-8:]; Fs = (Fs+[res])[-8:]; step = 0.3*res
    if it >= 4:
        dX = np.diff(Xs, axis=0).T; dF = np.diff(Fs, axis=0).T
        step = step-(dX+0.3*dF) @ np.linalg.lstsq(dF*wt[:, None], res*wt, rcond=1e-10)[0]
    x = x+step
assert ok
Vs = x/r; rho0 = sig/(4*pi*r*r); exc, vxc, fxc = xc(rho0); fxc = np.where(rho0 > 1e-12, fxc, 0)
sol = {}; Tk = Vne = 0
for l in range(9):
    e, c = solve(l, Vs); sol[l] = (e, bas[l][2] @ c)
    if l in shells:
        n, oc = shells[l]; co = c[:, :n]
        Tk += oc*np.trace(co.T @ bas[l][0] @ co); Vne -= Z*oc*np.trace(co.T @ bas[l][1] @ co)
EH = 0.5*np.sum(wr*sig*(P[0] @ (sig*r)))
assert abs(2*Tk+Vne+EH+3*np.sum(wr*sig*(vxc-exc))) < 1e-4*Tk and abs(np.sum(wr*sig)-Ne) < 1e-6
u = sol[3][1][:, 0]; u2 = u*u
Fk = {k: slater(u, k) for k in (0,)+KS}
zeta = sc.alpha**2/2*np.sum(wr*u2*np.gradient(Vs-Z/r, h)/r**2)
def chi(k, frozen):
    cols = []; co = []
    for la, (n, oc) in shells.items():
        if frozen and la == 3: continue
        for lb in range(abs(la-k), la+k+1, 2):
            A = (2*la+1)*(2*lb+1)/(4*pi)*float(wigner_3j(la, k, lb, 0, 0, 0))**2
            for na in range(n):
                mk = np.ones(len(sol[lb][0]), bool)
                if lb == la: mk[na] = False
                if frozen and lb == 3: mk[0] = False
                cols.append(sol[la][1][:, [na]]*sol[lb][1][:, mk])
                co.append(2*oc/(2*la+1)*A/(sol[la][0][na]-sol[lb][0][mk]))
    Pm = np.hstack(cols)
    return (Pm*np.concatenate(co)/r[:, None]**2) @ (Pm*wr[:, None]).T
def kern(k): return 4*pi/(2*k+1)*P[k]*r[None, :]**3+np.diag(fxc)
X1 = chi(1, False); w1 = np.linalg.solve(np.eye(N)-kern(1) @ X1, r)
shield1 = -4*pi/3*np.sum(wr*(X1 @ w1))
assert abs(shield1-Ne/Z) < 5e-3           # force balance on the electron cloud
Rl = 4.5; ql = -0.5
lig = [(np.cos(t), f) for t in (pi/4, 3*pi/4) for f in (0, 2*pi/3, 4*pi/3)]
Ib = {}; Is = {}; Fh = {}; Fs_ = {}
for k in KS:
    Xk = chi(k, True); K = kern(k); wb = np.minimum(r, Rl)**k/np.maximum(r, Rl)**(k+1)
    src = K @ (u2/r**2)
    w = np.linalg.solve(np.eye(N)-K @ Xk, np.stack([wb, src], 1))
    Ib[k] = np.sum(wr*u2*wb); Is[k] = np.sum(wr*u2*w[:, 0])
    recip = np.sum(wr*r*r*wb*(u2/r**2+Xk @ w[:, 1]))
    assert abs(recip-Is[k]) < 1e-4*Ib[k]
    Fh[k] = (2*k+1)/(4*pi)*np.sum(wr*u2*src); Fs_[k] = (2*k+1)/(4*pi)*np.sum(wr*u2*w[:, 1])
    assert Fs_[k] < Fh[k]
kq = [(2, 0), (4, 0), (6, 0), (6, 6)]
Gall = {(k, q): -ql*sum(np.conj(C(k, q, c_, f_)) for c_, f_ in lig) for k in KS for q in range(-k, k+1)}
for key, val in Gall.items():
    assert abs(val.imag) < 1e-12 and (key in kq+[(6, -6)] or abs(val) < 1e-12)
G = {key: Gall[key].real for key in kq+[(6, -6)]}
Bs = {key: G[key]*Is[key[0]] for key in G}
# ---- f^3 determinants
dets = [sum(1 << p for p in c) for c in itertools.combinations(range(14), 3)]
ix = {d: i for i, d in enumerate(dets)}; nd = len(dets)
def sg(d, p): return -1 if bin(d & ((1 << p)-1)).count('1') % 2 else 1
def one(m):
    M = np.zeros((nd, nd)); nz = list(zip(*np.nonzero(m)))
    for d, i in ix.items():
        for p, q in nz:
            p = int(p); q = int(q)
            if d >> q & 1:
                e = d ^ (1 << q)
                if not e >> p & 1: M[ix[e | 1 << p], i] += sg(d, q)*sg(e, p)*m[p, q]
    return M
lz = np.diag(np.array(ms, float)); lp = np.diag([sqrt(12-m*(m+1)) for m in ms[:-1]], -1)
sz = np.diag([.5, -.5]); sp = np.array([[0., 1.], [0., 0.]]); I2 = np.eye(2); I7 = np.eye(7)
Lz, Lp, Sz, Sp = one(np.kron(lz, I2)), one(np.kron(lp, I2)), one(np.kron(I7, sz)), one(np.kron(I7, sp))
LS = one(np.kron(lz, sz)+0.5*(np.kron(lp, sp.T)+np.kron(lp.T, sp)))
T = {key: one(np.kron(Cm[key], I2)) for key in G}
U4 = sum(Fk[k]*np.einsum('ac,db->abcd', Cm[k, q], Cm[k, q]) for k in Fk for q in range(-k, k+1))
W = np.einsum('abcd,su,tv->asbtcudv', U4, I2, I2).reshape(14, 14, 14, 14)
W = W-W.transpose(0, 1, 3, 2); Vee = np.zeros((nd, nd))
for d, i in ix.items():
    oc = [p for p in range(14) if d >> p & 1]
    for a_, b_ in itertools.combinations(oc, 2):
        e1 = d ^ (1 << a_); e2 = e1 ^ (1 << b_); s0 = sg(d, a_)*sg(e1, b_)
        for p, q in itertools.combinations(range(14), 2):
            val = W[p, q, a_, b_]
            if val != 0 and not (e2 >> p & 1) and not (e2 >> q & 1):
                e3 = e2 | 1 << q
                Vee[ix[e3 | 1 << p], i] += s0*sg(e2, q)*sg(e3, p)*val
for O in (Lp, Sp, Lz): assert abs(Vee @ O-O @ Vee).max() < 1e-12
Jz = Lz+Sz; Jp = Lp+Sp; Id = np.eye(nd)
sq = lambda z, p_: p_.T @ p_+z @ z+z
terms = [sq(Lz, Lp)-42*Id, sq(Sz, Sp)-3.75*Id, sq(Jz, Jp)-24.75*Id, Jz-4.5*Id]
ev, vec = np.linalg.eigh(sum(t @ t for t in terms)); assert ev[0] < 1e-8 and ev[1] > 0.1
def ladder(v, low, n):
    out = [v]
    for _ in range(n-1):
        v = low @ v; v = v/np.linalg.norm(v); out.append(v)
    return np.array(out).T
VJ = ladder(vec[:, 0], Jp.T, 10); Mj = 4.5-np.arange(10); Xj = 24.75
pj = lambda O: VJ.T @ O @ VJ
assert np.ptp(np.diag(pj(Vee))) < 1e-10
Q = {k: np.diag(pj(T[k, 0])) for k in KS}; jp = pj(Jp)
O0 = {2: 3*Mj**2-Xj, 4: 35*Mj**4-(30*Xj-25)*Mj**2+3*Xj**2-6*Xj,
      6: 231*Mj**6-(315*Xj-735)*Mj**4+(105*Xj**2-525*Xj+294)*Mj**2-5*Xj**3+40*Xj**2-60*Xj}
lam = {2: 1/2, 4: 1/8, 6: 1/16}; th = {}; Jr = Rat(9, 2)
for k in KS:
    redL = sum(Cm[k, 0][m+3, m+3] for m in (3, 2, 1))/float(wigner_3j(6, k, 6, -6, 0, 6))
    top = float(wigner_3j(Jr, k, Jr, -Jr, 0, Jr)*10*wigner_6j(6, Jr, Rat(3, 2), Jr, 6, k))*redL
    th[k] = top/(lam[k]*O0[k][0])
    assert abs(Q[k]-lam[k]*th[k]*O0[k]).max() < 1e-10
    rot = expm(-pi/4*(jp-jp.T))[:, 0]
    assert abs(rot @ pj(T[k, 0]) @ rot-eval_legendre(k, 0)*Q[k][0]) < 1e-10
HCF = sum(Bs[key]*T[key] for key in Bs)
Ast = [lam[k]*Bs[k, 0] for k in KS]+[sqrt(231)/16*Bs[6, 6]]
j6 = np.linalg.matrix_power(jp, 6)
Hst = sum(th[k]*A*np.diag(O0[k]) for k, A in zip(KS, Ast))+th[6]*Ast[3]*0.5*(j6+j6.T)
assert abs(Hst-pj(HCF)).max() < 1e-12
lev = np.linalg.eigvalsh(Hst); assert abs(lev[::2]-lev[1::2]).max() < 1e-12
H0 = Vee+zeta*LS; e0, v0 = np.linalg.eigh(H0)
assert np.ptp(e0[:10]) < 1e-11 and e0[10]-e0[9] > 1e-3
e1 = np.linalg.eigvalsh(v0[:, :10].T @ HCF @ v0[:, :10])
dev = [abs(np.linalg.eigvalsh(H0+s*HCF)[:10]-e0[0]-s*e1).max() for s in (0.1, 0.05)]
assert abs(dev[0]/dev[1]-4) < 0.4         # mixing of multiplets shifts the levels at second order
full = np.linalg.eigvalsh(H0+HCF)[:10]
# ---- spurious intra-4f terms in the free ion
x16, w16 = np.polynomial.legendre.leggauss(16); lm = 0.05
dn2 = (u2/r**2)[:, None]*sum((2*k+1)/(4*pi)*Q[k][1]*eval_legendre(k, x16) for k in KS)[None, :]
def exc_d(s):
    rho = (rho0[:, None]+s*dn2).ravel(); return (rho*xc(rho)[0]).reshape(N, 16)
d2 = np.sum((exc_d(lm)+exc_d(-lm)-2*exc_d(0))*(wr*r*r)[:, None]*2*pi*w16)/lm**2
d2f = sum(Q[k][1]**2*(Fh[k]-Fk[k]) for k in KS)
assert abs(d2-d2f) < 1e-3*abs(d2f)
Esp = lambda F, Qs: 0.5*sum(F[k]*Qs[k]**2 for k in KS)
rf = 3*u2/(4*pi*r*r); rc = np.maximum(rho0-rf, 0)/2
fu = np.asarray(libxc.eval_xc(XC, (rc+rf, rc), spin=1, deriv=2)[2][0])
fu = np.where(rho0 > 1e-12, fu[:, 0] if fu.shape[0] == N else fu[0], 0)
Fu = {k: Fk[k]+(2*k+1)/(4*pi)*np.sum(wr*u2*u2/r**2*fu) for k in KS}
vt = np.zeros(nd); vt[ix[(1 << 12) | (1 << 10) | (1 << 8)]] = 1
VL = ladder(vt, Lp.T, 7); QL = {k: np.diag(VL.T @ T[k, 0] @ VL) for k in KS}
assert np.ptp(np.diag(VL.T @ Vee @ VL)) < 1e-10
for F, Qs in ((Fk, Q), (Fh, Q), (Fs_, Q), (Fu, QL)): assert np.ptp(Esp(F, Qs)) > 1e-4
Bself = [Q[k][0]*Fh[k] for k in KS]
Eself = sum(B*Q[k] for B, k in zip(Bself, KS))
print('Nd3+ nonrelativistic LDA (Slater+VWN), Z=%d, N=%d' % (Z, Ne))
row('total energy (Ha):', [Tk+Vne+EH+np.sum(wr*sig*exc)], '%.2f')
row('eps 4f, 5s, 5p (Ha):', [sol[3][0][0], sol[0][0][4], sol[1][0][3]], '%.4f')
row('dipole shielding, N/Z:', [shield1, Ne/Z], '%.4f')
row('<r^k> k=2,4,6 (bohr^k):', [np.sum(wr*u2*r**k) for k in KS], '%.4f')
row('F^0 F^2 F^4 F^6 (Ha):', [Fk[k] for k in (0,)+KS], '%.4f')
row('zeta, first J gap (Ha):', [zeta, e0[10]-e0[0]])
print('six charges %.1f e, R=%.1f bohr, polar angles 45, 135 deg' % (ql, Rl))
row('G 20 40 60 66:', [G[key] for key in kq], '%.5f')
row('<r^k>/R^(k+1) (Ha):', [np.sum(wr*u2*r**k)/Rl**(k+1) for k in KS])
row('int u^2 w bare (Ha):', [Ib[k] for k in KS]); row('int u^2 w screened (Ha):', [Is[k] for k in KS])
row('shielding 1-scr/bare:', [1-Is[k]/Ib[k] for k in KS], '%.4f')
row('B 20 40 60 66 bare (Ha):', [G[key]*Ib[key[0]] for key in kq])
row('B 20 40 60 66 screened (Ha):', [Bs[key] for key in kq])
row('B 20 40 60 66 screened (cm^-1):', [Bs[key]*CM for key in kq], '%.1f')
row('A<r^k> 20 40 60 66 (Ha):', Ast); row('theta 2 4 6:', [th[k] for k in KS], '%.5e')
for k in KS: row('Q_%d, M=9/2..1/2:' % k, Q[k][:5], '%.5f')
row('doublets, pure 4I9/2 (Ha):', lev[::2]-lev[0])
row('doublets, pure 4I9/2 (cm^-1):', (lev[::2]-lev[0])*CM, '%.1f')
row('doublets, full f^3 (Ha):', full[::2]-full[0])
row('J-mixing error ratio, field 0.1 vs 0.05:', [dev[0]/dev[1]], '%.3f')
row('exact <Vee> of 4I, spread over M (Ha):', [pj(Vee)[0, 0], np.ptp(np.diag(pj(Vee)))], '%.6g')
row('F_Hxc LDA k=2,4,6 (Ha):', [Fh[k] for k in KS], '%.4f')
row('F_scr LDA k=2,4,6 (Ha):', [Fs_[k] for k in KS], '%.4f')
row('F_Hxc LSDA k=2,4,6 (Ha):', [Fu[k] for k in KS], '%.4f')
row('xc curvature M=7/2: finite diff, formula (Ha):', [d2, d2f], '%.5e')
for nm, F in (('Hartree', Fk), ('Hxc', Fh), ('screened', Fs_)):
    row('spurious E %s, M=9/2..1/2 (Ha):' % nm, Esp(F, Q)[:5], '%.3e')
row('spurious E LSDA, ML=6..0 (Ha):', Esp(Fu, QL), '%.2e')
sp_ = [np.ptp(Esp(Fk, Q)), np.ptp(Esp(Fh, Q)), np.ptp(Esp(Fs_, Q)), np.ptp(Esp(Fu, QL))]
row('spreads Hartree, Hxc, screened, LSDA (Ha):', sp_, '%.3e')
row('spreads Hartree, Hxc, screened, LSDA (cm^-1):', np.array(sp_)*CM, '%.0f')
row('spreads / true splitting:', np.array(sp_)/np.ptp(lev), '%.2f')
row('B_self 20 40 60, M=9/2 (Ha):', Bself)
row('B_self / B screened:', [B/Bs[k, 0] for B, k in zip(Bself, KS)], '%.2f')
row('B_self 20 after 90 deg turn (Ha):', [Bself[0]*eval_legendre(2, 0)])
row('levels of B_self, M=9/2..1/2 (Ha):', Eself[:5], '%.3e')
row('their spread (Ha), (cm^-1):', [np.ptp(Eself), np.ptp(Eself)*CM], '%.4g')
print('ALL CHECKS PASSED')
```

It prints:

```
MODEL: Z=5, cc-pVDZ rest (4 e), frozen f exponent 0.5 bohr^-2
 charge -0.5 e at (0.0, 0.0, 5.0) bohr
 charge -0.3 e at (4.0, 1.0, -2.0) bohr
 charge -0.2 e at (-1.0, 4.5, 1.0) bohr
dE/dlam finite diff, int V_KS dn, bare ext (Ha): 3.894825e-03 3.894604e-03 4.009071e-03
d2E/dlam2 relaxed, frozen rest (Ha): -2.38902e-02 -2.36327e-02
aspherical Hartree: ERI, F^k formula (Ha): 1.744698e-02 1.744698e-02
f levels Fock block (Ha): -0.004874 -0.004833 -0.000592 0.000344 0.001976 0.003510 0.004468
f levels radial B   (Ha): -0.004874 -0.004833 -0.000592 0.000344 0.001976 0.003510 0.004468
Nd3+ nonrelativistic LDA (Slater+VWN), Z=60, N=57
total energy (Ha): -9278.76
eps 4f, 5s, 5p (Ha): -1.2772 -2.3158 -1.7470
dipole shielding, N/Z: 0.9500 0.9500
<r^k> k=2,4,6 (bohr^k): 1.0880 2.8412 14.8265
F^0 F^2 F^4 F^6 (Ha): 1.0005 0.4734 0.2965 0.2131
zeta, first J gap (Ha): 5.4153e-03 1.1586e-02
six charges -0.5 e, R=4.5 bohr, polar angles 45, 135 deg
G 20 40 60 66: 0.75000 -1.21875 -0.44531 0.17811
<r^k>/R^(k+1) (Ha): 1.1940e-02 1.5397e-03 3.9678e-04
int u^2 w bare (Ha): 1.1935e-02 1.5307e-03 3.8227e-04
int u^2 w screened (Ha): 8.5537e-03 1.4010e-03 3.8940e-04
shielding 1-scr/bare: 0.2833 0.0847 -0.0187
B 20 40 60 66 bare (Ha): 8.9516e-03 -1.8655e-03 -1.7023e-04 6.8087e-05
B 20 40 60 66 screened (Ha): 6.4152e-03 -1.7075e-03 -1.7341e-04 6.9357e-05
B 20 40 60 66 screened (cm^-1): 1408.0 -374.7 -38.1 15.2
A<r^k> 20 40 60 66 (Ha): 3.2076e-03 -2.1343e-04 -1.0838e-05 6.5883e-05
theta 2 4 6: -6.42792e-03 -2.91108e-04 -3.79880e-05
Q_2, M=9/2..1/2: -0.11570 -0.03857 0.01928 0.05785 0.07713
Q_4, M=9/2..1/2: -0.05502 0.06725 0.05196 -0.00917 -0.05502
Q_6, M=9/2..1/2: -0.03590 0.13163 -0.11966 -0.07180 0.09573
doublets, pure 4I9/2 (Ha): 0.0000e+00 2.5673e-04 6.9825e-04 1.0415e-03 1.2143e-03
doublets, pure 4I9/2 (cm^-1): 0.0 56.3 153.2 228.6 266.5
doublets, full f^3 (Ha): 0.0000e+00 2.3641e-04 6.4789e-04 9.6257e-04 1.1173e-03
J-mixing error ratio, field 0.1 vs 0.05: 4.001
exact <Vee> of 4I, spread over M (Ha): 2.81999 8.88178e-16
F_Hxc LDA k=2,4,6 (Ha): 0.3979 0.1606 0.0169
F_scr LDA k=2,4,6 (Ha): 0.3271 0.1537 0.0167
F_Hxc LSDA k=2,4,6 (Ha): 0.3401 0.0565 -0.1335
xc curvature M=7/2: finite diff, formula (Ha): -4.12716e-03 -4.12716e-03
spurious E Hartree, M=9/2..1/2 (Ha): 3.755e-03 2.869e-03 2.014e-03 1.354e-03 2.834e-03
spurious E Hxc, M=9/2..1/2 (Ha): 2.917e-03 8.054e-04 4.117e-04 7.161e-04 1.504e-03
spurious E screened, M=9/2..1/2 (Ha): 2.433e-03 7.359e-04 3.882e-04 5.970e-04 1.283e-03
spurious E LSDA, ML=6..0 (Ha): 2.35e-03 -4.81e-03 1.25e-04 -3.24e-03 -2.79e-04 4.04e-04 -1.61e-03
spreads Hartree, Hxc, screened, LSDA (Ha): 2.401e-03 2.506e-03 2.045e-03 7.157e-03
spreads Hartree, Hxc, screened, LSDA (cm^-1): 527 550 449 1571
spreads / true splitting: 1.98 2.06 1.68 5.89
B_self 20 40 60, M=9/2 (Ha): -4.6039e-02 -8.8374e-03 -6.0617e-04
B_self / B screened: -7.18 5.18 3.50
B_self 20 after 90 deg turn (Ha): 2.3020e-02
levels of B_self, M=9/2..1/2 (Ha): 5.835e-03 1.102e-03 -1.274e-03 -2.539e-03 -3.123e-03
their spread (Ha), (cm^-1): 0.008958 1966
ALL CHECKS PASSED
```
